# Gaussian Bound on the Strong-Coupling Fröhlich Polaron Energy: a numerical check

```python
# RESULT UNDER TEST: in the strong-coupling (product-state) Froehlich functional
#   E[psi] = 1/2 int |grad psi|^2 - (alpha/sqrt2) int int rho(r) rho(r')/|r-r'|
# the best Gaussian psi ~ exp(-lam^2 r^2/2) gives E = -alpha^2/(3 pi).
# Units: energy hbar*omega, length l = sqrt(hbar/(m omega)).
# alpha: Froehlich coupling; lam: inverse Gaussian width; rho = |psi|^2;
# 1/kappa = 1/eps_inf - 1/eps_static; share: part of the phonon momentum
# carried by the electron coordinate in the improved trial state.
import numpy as np
from math import factorial
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import erf, erfcx

pi = np.pi
step = 0.015
r = step * np.arange(1, 2401)


def shell_potential(u):
    """int rho(r')/|r-r'| for a spherical density, u = r*psi*sqrt(4 pi)."""
    d = u**2
    inside = step * (np.cumsum(d) - d / 2)
    g = d / r
    outside = step * (np.sum(g) - np.cumsum(g) + g / 2)
    return inside / r + outside


def grid_energies(u, alpha):
    """Kinetic energy and lattice energy gain straight from the functional."""
    slope = np.diff(np.concatenate(([0.0], u, [0.0]))) / step
    kinetic = 0.5 * step * np.sum(slope**2)
    gain = alpha / np.sqrt(2) * step * np.sum(u**2 * shell_potential(u))
    return kinetic, gain


def gaussian_u(lam):
    u = r * np.exp(-lam**2 * r**2 / 2)
    return u / np.sqrt(step * np.sum(u**2))


# --- Phonons in a fixed electron density: lowest energy is -g^2 ---
g_mode = 1.3
levels = np.arange(70)
lowest = eigh_tridiagonal(levels.astype(float), g_mode * np.sqrt(levels[1:]),
                          eigvals_only=True, select='i', select_range=(0, 0))[0]
assert abs(lowest + g_mode**2) < 1e-9

# --- Momentum-space sum equals the real-space functional (non-Gaussian psi) ---
u_exp = r * np.exp(-0.9 * r)
u_exp /= np.sqrt(step * np.sum(u_exp**2))
k_grid = np.linspace(1e-6, 16, 600)
rho_k = np.array([step * np.sum(u_exp**2 * np.sinc(k * r / pi)) for k in k_grid])
gain_k = np.sqrt(2) / pi * trapezoid(rho_k**2, k_grid)
gain_r = grid_energies(u_exp, 1.0)[1]
assert abs(gain_k / gain_r - 1) < 5e-4      # grid error of order step^2

# --- Gaussian energies, optimum, radius and virial relation ---
for lam in (0.3, 0.6, 1.0):
    kin, gain = grid_energies(gaussian_u(lam), 1.7)
    assert abs(kin / (0.75 * lam**2) - 1) < 5e-4
    assert abs(gain / (1.7 * lam / np.sqrt(pi)) - 1) < 5e-4


def gaussian_total(lam, alpha):
    kin, gain = grid_energies(gaussian_u(lam), alpha)
    return kin - gain


for alpha in (1.0, 2.0):
    best = minimize_scalar(gaussian_total, bounds=(0.15, 2.5), args=(alpha,),
                           method='bounded', options={'xatol': 1e-7})
    assert abs(best.fun / (-alpha**2 / (3 * pi)) - 1) < 5e-4
    assert abs(best.x / (2 * alpha / (3 * np.sqrt(pi))) - 1) < 2e-3
    u_best = gaussian_u(best.x)
    kin, gain = grid_energies(u_best, alpha)
    assert abs(gain / kin - 2) < 5e-3
    assert abs(step * np.sum(u_best**2 * r**2) * best.x**2 - 1.5) < 1e-3

# --- Unrestricted minimum of the functional at alpha = 1 ---
u = gaussian_u(0.376)
for _ in range(70):
    diagonal = 1 / step**2 - np.sqrt(2) * shell_potential(u)
    mu, vec = eigh_tridiagonal(diagonal, np.full(r.size - 1, -0.5 / step**2),
                               select='i', select_range=(0, 0))
    u = vec[:, 0] / np.sqrt(step)
kin_free, gain_free = grid_energies(u, 1.0)
e_free = kin_free - gain_free
assert abs(gain_free / kin_free - 2) < 1e-3
assert abs(mu[0] / e_free - 3) < 2e-3
assert e_free < -1 / (3 * pi)

# --- Improved trial state: direct energy in a 1D model with modes +k and -k ---
x = np.linspace(-12, 12, 512, endpoint=False)
dx = x[1] - x[0]
wave = 2 * pi * np.fft.fftfreq(x.size, dx)
k_m, v_m, lam_m, n_max = 1.3, 0.4, 1.0, 14
psi = (lam_m**2 / pi)**0.25 * np.exp(-lam_m**2 * x**2 / 2)
n = np.arange(n_max)
root = np.sqrt(n[1:])
n_a, n_b = n[:, None, None], n[None, :, None]
for share in (0.0, 0.6):
    form = np.exp(-(1 - share)**2 * k_m**2 / (4 * lam_m**2))
    stiffness = 1 + share**2 * k_m**2 / 2
    f = -v_m * form / stiffness
    c = np.array([np.exp(-f**2 / 2) * f**j / np.sqrt(factorial(j)) for j in n])
    phi = (c[:, None, None] * c[None, :, None] * psi
           * np.exp(-1j * share * k_m * (n_a - n_b) * x))
    dphi = np.fft.ifft(1j * wave * np.fft.fft(phi, axis=2), axis=2)
    low_a, low_b = np.zeros_like(phi), np.zeros_like(phi)
    low_a[:-1] = root[:, None, None] * phi[1:]
    low_b[:, :-1] = root[None, :, None] * phi[:, 1:]
    hop = np.exp(1j * k_m * x) * low_a + np.exp(-1j * k_m * x) * low_b
    direct = dx * (0.5 * np.sum(abs(dphi)**2) + np.sum((n_a + n_b) * abs(phi)**2)
                   + 2 * v_m * np.sum(phi.conj() * hop).real)
    assert abs(direct - (lam_m**2 / 4 - 2 * v_m**2 * form**2 / stiffness)) < 1e-8


def improved(lam, share, alpha):
    return 0.75 * lam**2 - alpha / share * erfcx((1 - share) / (share * lam))


for lam, share in ((0.8, 0.3), (2.0, 0.7)):
    integral = quad(lambda k: np.exp(-(1 - share)**2 * k**2 / (2 * lam**2))
                    / (1 + share**2 * k**2 / 2), 0, np.inf)[0]
    value = 0.75 * lam**2 - np.sqrt(2) * 3.0 / pi * integral
    assert abs(value - improved(lam, share, 3.0)) < 1e-7


def improved_minimum(alpha):
    shares = np.linspace(0.001, 1, 1000)[:, None]
    lams = np.linspace(1e-4, 0.6 * alpha, 1200)[None, :]
    table = improved(lams, shares, alpha)
    i, j = np.unravel_index(np.argmin(table), table.shape)
    return table[i, j], shares[i, 0]


# --- Anisotropic mass: three-width Gaussian, mass ratios 1/2 : 1 : 2 ---
def inverse_distance(lams):
    return 2 / np.sqrt(pi) * quad(
        lambda t: 1 / np.sqrt(np.prod(1 + 2 * t**2 / lams**2)), 0, np.inf)[0]


node, weight = np.polynomial.legendre.leggauss(60)
angle = 2 * pi * np.arange(120) / 120
widths = np.array([0.5, 0.8, 1.1])
sin2 = (1 - node**2)[:, None]
quadric = (sin2 * np.cos(angle)**2 / widths[0]**2
           + sin2 * np.sin(angle)**2 / widths[1]**2
           + (node**2)[:, None] / widths[2]**2)
by_angle = (np.sum(weight[:, None] * np.sqrt(pi / (2 * quadric)))
            * (2 * pi / 120) / (2 * pi**2))
assert abs(by_angle / inverse_distance(widths) - 1) < 1e-6


def anisotropic_minimum(masses):
    def energy(log_lams):
        lams = np.exp(log_lams)
        return (np.sum(lams**2 / (4 * masses))
                - inverse_distance(lams) / np.sqrt(2))
    return minimize(energy, np.log([0.35, 0.38, 0.41]), method='Nelder-Mead',
                    options={'xatol': 1e-5, 'fatol': 1e-10}).fun


assert abs(anisotropic_minimum(np.ones(3)) * 3 * pi + 1) < 1e-5
aniso_ratio = anisotropic_minimum(np.array([0.5, 1.0, 2.0])) / (-1 / (3 * pi))

# --- Worked example: Ga2O3, rough typical inputs ---
eps_inf, eps_static, phonon_eV = 3.6, 11.0, 0.050
cell_nm3, temperature = 0.105, 300.0
kappa = 1 / (1 / eps_inf - 1 / eps_static)
cell_edge = (cell_nm3 * 1e-27)**(1 / 3)
k_zone = (6 * pi**2 / (cell_nm3 * 1e-27))**(1 / 3)
coulomb = sc.e**2 / (4 * pi * sc.epsilon_0)
hartree_eV = sc.physical_constants['Hartree energy in eV'][0]
kT = sc.k * temperature / sc.e


def carrier(mass_ratio, quantum_eV):
    """alpha, length unit (m), lam, Gaussian energy (eV), rms radius (m)."""
    m, quantum = mass_ratio * sc.m_e, quantum_eV * sc.e
    alpha = coulomb / (sc.hbar * kappa) * np.sqrt(m / (2 * quantum)) * sc.hbar \
        / sc.hbar
    # omega = quantum/hbar, so sqrt(m/(2 hbar omega)) = sqrt(m/(2 quantum))
    length = sc.hbar / np.sqrt(m * quantum)
    lam = 2 * alpha / (3 * np.sqrt(pi))
    return (alpha, length, lam, -alpha**2 / (3 * pi) * quantum_eV,
            np.sqrt(1.5) / lam * length)


def cut_energy(lam, alpha, k_cut):
    return 0.75 * lam**2 - alpha * lam / np.sqrt(pi) * erf(k_cut / (np.sqrt(2) * lam))


cut_check = np.sqrt(2) * 2 / pi * quad(lambda k: np.exp(-k**2 / (2 * 0.7**2)), 0, 0.9)[0]
assert abs(0.75 * 0.7**2 - cut_check - cut_energy(0.7, 2.0, 0.9)) < 1e-10

print(f"Gaussian coefficient 1/(3 pi): {1 / (3 * pi):.5f}")
print(f"unrestricted coefficient (grid): {-e_free:.4f}")
print(f"Gaussian shortfall: {100 * (1 - 1 / (3 * pi * -e_free)):.1f} %")
print(f"alpha where Gaussian equals -alpha: {3 * pi:.3f}")
print("Ga2O3, rough inputs:")
print(f"eps_inf {eps_inf}, eps_static {eps_static}, kappa {kappa:.3f}")
print(f"LO phonon energy: {phonon_eV:.3f} eV")
print(f"cell volume: {cell_nm3:.3f} nm^3, edge {cell_edge * 1e9:.3f} nm")
print(f"zone cutoff K: {k_zone * 1e-9:.2f} 1/nm")

for name, mass in (("electron", 0.28), ("heavy hole", 10.0)):
    alpha, length, lam, e_eV, radius = carrier(mass, phonon_eV)
    # lattice energy from the dielectric field energy of the charge cloud, SI
    field = quad(lambda s: ((erf(s) - 2 * s * np.exp(-s * s) / np.sqrt(pi)) / s)**2,
                 1e-9, np.inf)[0]
    field_eV = coulomb * lam / (2 * kappa * length) * field / sc.e
    assert abs(field_eV / (alpha * lam / np.sqrt(pi) * phonon_eV) - 1) < 1e-6
    assert abs(e_eV / (-mass * hartree_eV / (6 * pi * kappa**2)) - 1) < 1e-6
    assert abs(carrier(mass, 2 * phonon_eV)[3] / e_eV - 1) < 1e-10
    better, share = improved_minimum(alpha)
    assert better < min(-alpha, -alpha**2 / (3 * pi)) + 1e-3
    k_cut = k_zone * length
    cut = minimize_scalar(cut_energy, bounds=(1e-3, 2 * alpha),
                          args=(alpha, k_cut), method='bounded')
    hop_eV = sc.hbar**2 / (2 * mass * sc.m_e * cell_edge**2) / sc.e
    phase = 2 * pi * np.arange(24) / 24
    band_mean = 3 * np.mean(2 * hop_eV * (1 - np.cos(phase)))
    print(f"[{name}] mass: {mass} m_e")
    print(f"  alpha: {alpha:.3f}")
    print(f"  length unit l: {length * 1e9:.3f} nm")
    print(f"  lam: {lam:.3f} 1/l")
    print(f"  rms radius: {radius * 1e9:.3f} nm")
    print(f"  Gaussian energy: {e_eV / phonon_eV:.3f} hbar*omega")
    print(f"  Gaussian energy: {e_eV:.4f} eV")
    print(f"  bound -alpha: {-alpha:.3f} hbar*omega")
    print(f"  improved bound: {better:.3f} hbar*omega")
    print(f"  improved bound: {better * phonon_eV:.4f} eV")
    print(f"  momentum share at optimum: {share:.3f}")
    print(f"  zone-cut energy: {cut.fun * phonon_eV:.4f} eV")
    print(f"  zone-cut rms radius: {np.sqrt(1.5) / cut.x * length * 1e9:.3f} nm")
    print(f"  Gaussian kinetic energy: {0.75 * lam**2 * phonon_eV:.4f} eV")
    print(f"  mean energy of cubic band: {band_mean:.4f} eV")
    print(f"  |Gaussian energy|/kT at 300 K: {-e_eV / kT:.2f}")

mass_cross = (3 * pi / carrier(1.0, phonon_eV)[0])**2
crossing = carrier(mass_cross, phonon_eV)
assert abs(crossing[0] - 3 * pi) < 1e-9
print(f"mass where alpha = 3 pi: {mass_cross:.2f} m_e")
print(f"rms radius at that mass: {crossing[4] * 1e9:.3f} nm")
print(f"energy ratio, masses 1/2:1:2 to isotropic: {aniso_ratio:.3f}")
print(f"kT at {temperature:.0f} K: {kT:.4f} eV")
print(f"phonon occupation at 300 K: {1 / np.expm1(phonon_eV / kT):.3f}")
print("OK")
```

Running it gives:

```
Gaussian coefficient 1/(3 pi): 0.10610
unrestricted coefficient (grid): 0.1085
Gaussian shortfall: 2.2 %
alpha where Gaussian equals -alpha: 9.425
Ga2O3, rough inputs:
eps_inf 3.6, eps_static 11.0, kappa 5.351
LO phonon energy: 0.050 eV
cell volume: 0.105 nm^3, edge 0.472 nm
zone cutoff K: 8.26 1/nm
[electron] mass: 0.28 m_e
  alpha: 1.631
  length unit l: 2.333 nm
  lam: 0.614 1/l
  rms radius: 4.657 nm
  Gaussian energy: -0.282 hbar*omega
  Gaussian energy: -0.0141 eV
  bound -alpha: -1.631 hbar*omega
  improved bound: -1.631 hbar*omega
  improved bound: -0.0816 eV
  momentum share at optimum: 1.000
  zone-cut energy: -0.0141 eV
  zone-cut rms radius: 4.657 nm
  Gaussian kinetic energy: 0.0141 eV
  mean energy of cubic band: 3.6682 eV
  |Gaussian energy|/kT at 300 K: 0.55
[heavy hole] mass: 10.0 m_e
  alpha: 9.748
  length unit l: 0.390 nm
  lam: 3.666 1/l
  rms radius: 0.130 nm
  Gaussian energy: -10.082 hbar*omega
  Gaussian energy: -0.5041 eV
  bound -alpha: -9.748 hbar*omega
  improved bound: -10.879 hbar*omega
  improved bound: -0.5440 eV
  momentum share at optimum: 0.085
  zone-cut energy: -0.3412 eV
  zone-cut rms radius: 0.240 nm
  Gaussian kinetic energy: 0.5041 eV
  mean energy of cubic band: 0.1027 eV
  |Gaussian energy|/kT at 300 K: 19.50
mass where alpha = 3 pi: 9.35 m_e
rms radius at that mass: 0.139 nm
energy ratio, masses 1/2:1:2 to isotropic: 0.956
kT at 300 K: 0.0259 eV
phonon occupation at 300 K: 0.169
OK
```
